# Why Strong Adatom Traps Make Island Density Nearly Independent of Flux: a program that tests the result

```python
"""Island density on a surface with strong adatom traps.

Result under test: N^3 = nt^3 + 3*kappa*theta*F/D, so that N stays at the
trap density nt, whatever the flux, while 3*kappa*theta*F/D << nt^3,
provided that the traps fill and that filled traps keep capturing adatoms.
Symbols (densities per site, D in site areas per second):
  F flux, D diffusion constant, ratio = D/F, theta coverage (atoms per site),
  nt trap density, N island density (two or more atoms), sigma capture number,
  g adatom density in units of F/D, kappa = sigma*nt^2*<g^2>,
  K = exp(trap binding / temperature), temperature in energy units.
Independent roads: kinetic Monte Carlo, diffusion solves on trap maps, and
numerical integration of the rate equations.
"""
import math
import random
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipk, k0, k1


def green_origin(k2):
    """Square-lattice Green function at the origin with loss k2."""
    e = 4.0 + k2
    return 2.0 / (math.pi * e) * ellipk((4.0 / e) ** 2)


def capture_number(density):
    return brentq(lambda s: s - 1.0 / green_origin(s * density), 0.05, 20.0)


def trap_free_density(ratio, theta):
    """Mean-field island density without traps, self-consistent sigma."""
    return brentq(lambda n: n**3 - 3 * theta / (capture_number(n) * ratio),
                  1e-7, 0.2)


def diffusion_map(size, traps):
    """Steady diffusion with absorbing traps; return g and trap feeds.

    Each trap is a point sink of unknown strength on a periodic lattice; the
    strengths follow from g = 0 at every trap and from conservation.
    """
    wave = 2 * np.pi * np.arange(size) / size
    inverse = 4 - 2 * np.cos(wave)[:, None] - 2 * np.cos(wave)[None, :]
    inverse[0, 0] = 1.0
    inverse = 1.0 / inverse
    inverse[0, 0] = 0.0
    green = np.fft.ifft2(inverse).real
    row, col = np.divmod(np.asarray(traps), size)
    m = len(row)
    system = np.zeros((m + 1, m + 1))
    system[:m, :m] = green[(row[:, None] - row) % size,
                           (col[:, None] - col) % size]
    system[:m, m] = -1.0
    system[m, :m] = 1.0
    right = np.zeros(m + 1)
    right[m] = size * size
    solution = np.linalg.solve(system, right)
    feed = solution[:m]
    sinks = np.zeros((size, size))
    sinks[row, col] = feed
    g = solution[m] - np.fft.ifft2(inverse * np.fft.fft2(sinks)).real
    g[row, col] = 0.0
    around = sum(np.roll(g, s, axis=ax) for s in (1, -1) for ax in (0, 1))
    free = sinks == 0
    assert np.max(np.abs((4 * g - around - 1)[free])) < 1e-6
    assert np.max(np.abs(1 + around[row, col] - feed)) < 1e-6
    return g, feed


def filled_fraction(feed, theta):
    u = theta * feed
    return float(np.mean(1.0 - (1.0 + u) * np.exp(-u)))


def monte_carlo(size, ratio, theta, traps, seed):
    """Deposit and hop single atoms; return (trap islands, terrace islands)."""
    rnd = random.Random(seed).random
    sites = size * size
    neighbours = []
    for p in range(sites):
        r, c = divmod(p, size)
        neighbours.append((r * size + (c + 1) % size,
                           r * size + (c - 1) % size,
                           ((r + 1) % size) * size + c,
                           ((r - 1) % size) * size + c))
    # 0 bare, 1 adatom, 2 terrace island, -1/-2/-3 trap with 0/1/2+ atoms
    state = [0] * sites
    for p in traps:
        state[int(p)] = -1
    slot = [0] * sites
    adatoms = []

    def remove(k):
        last = adatoms.pop()
        if k < len(adatoms):
            adatoms[k] = last
            slot[last] = k

    def land(q):
        s = state[q]
        if s == 0:
            state[q] = 1
            slot[q] = len(adatoms)
            adatoms.append(q)
        elif s == 1:
            remove(slot[q])
            state[q] = 2
        elif s == -1 or s == -2:
            state[q] = s - 1

    remaining = int(round(theta * sites))
    hop_rate = 4.0 * ratio
    total = float(sites)
    while remaining:
        # one uniform number picks the event, the atom and the direction
        v = rnd() * total
        if v < sites:
            land(int(v))
            remaining -= 1
            total = sites + hop_rate * len(adatoms)
        else:
            j = int((v - sites) / ratio)
            k = j >> 2
            p = adatoms[k]
            q = neighbours[p][j & 3]
            state_q = state[q]
            state[p] = 0
            if state_q == 0:
                state[q] = 1
                adatoms[k] = q
                slot[q] = k
            else:
                remove(k)
                land(q)
                total = sites + hop_rate * len(adatoms)
    return state.count(-3), state.count(2)


def rate_equations(ratio, theta, nt, sigma, inverse_k=0.0, inert=False):
    """Return final (adatoms, single traps, trap islands, terrace islands)."""
    a = 0.0 if inert else 1.0
    sr = sigma * ratio

    def rhs(_, y):
        n, single, on_trap, terrace = y
        empty = nt - single - on_trap
        release = sr * single * inverse_k
        sinks = empty + a * single + on_trap + terrace
        return [1.0 - 2 * sr * n * n - sr * n * sinks + release,
                sr * n * (empty - a * single) - release,
                a * sr * n * single,
                sr * n * n]

    def jacobian(_, y):
        n, single, on_trap, terrace = y
        empty = nt - single - on_trap
        sinks = empty + a * single + on_trap + terrace
        return sr * np.array([
            [-4 * n - sinks, n * (1 - a) + inverse_k, 0.0, -n],
            [empty - a * single, -n * (1 + a) - inverse_k, -n, 0.0],
            [a * single, a * n, 0.0, 0.0],
            [2 * n, 0.0, 0.0, 0.0]])

    sol = solve_ivp(rhs, (0.0, theta), [0.0] * 4, method="Radau",
                    jac=jacobian, rtol=1e-6, atol=1e-14, first_step=1e-13)
    assert sol.success
    return sol.y[:, -1]


# ---- lattice Green function against a direct sum over wave vectors
q = 2 * np.pi * np.arange(400) / 400
band = 4 - 2 * np.cos(q)[:, None] - 2 * np.cos(q)[None, :]
assert abs(np.mean(1 / (band + 0.04)) / green_origin(0.04) - 1) < 1e-6

# ---- Monte Carlo test, on a small lattice with dense traps
size, theta, nt_mc = 200, 0.1, 0.02
sites = size * size
rng = np.random.default_rng(11)
traps = rng.choice(sites, int(nt_mc * sites), replace=False)
g, feed = diffusion_map(size, traps)
sigma_mc = capture_number(nt_mc)
kappa_mc = sigma_mc * nt_mc**2 * np.mean(g**2)
fill_mc = filled_fraction(feed, theta)
mean_ratio = np.mean(g) * sigma_mc * nt_mc
# effective medium ignores trap clustering, hence the broad band
assert 0.7 < mean_ratio < 1.4
print("MONTE CARLO TEST (densities per site)")
print(f"lattice {size} x {size}, traps {len(traps)}, coverage {theta}")
print(f"capture number sigma: {sigma_mc:.3f}")
print(f"mean adatom density, map / effective medium: {mean_ratio:.3f}")
print(f"kappa from trap map: {kappa_mc:.3f}; uniform 1/sigma: {1/sigma_mc:.3f}")
print(f"filled trap fraction predicted from map: {fill_mc:.4f}")
with_traps = {}
for ratio, seeds in ((1e5, (5, 6, 7)), (1e6, (5,)), (1e7, (5,))):
    runs = [monte_carlo(size, ratio, theta, traps, s) for s in seeds]
    with_traps[ratio] = np.mean(runs, axis=0)
    on_trap, terrace = with_traps[ratio]
    print(f"D/F {ratio:.0e}, mean of {len(seeds)} run(s): trap islands "
          f"{on_trap:.1f}, terrace islands {terrace:.1f}")
# binomial noise of the filled count is about one per cent
assert abs(with_traps[1e7][0] / len(traps) / fill_mc - 1) < 0.035
assert abs(with_traps[1e5][0] / with_traps[1e7][0] - 1) < 0.07
terrace_pred = sites * ((nt_mc**3 + 3 * kappa_mc * theta / 1e5)**(1/3) - nt_mc)
print(f"terrace islands predicted at D/F 1e+05: {terrace_pred:.1f}")
# counting noise plus the approximate treatment of capture in wide gaps
assert 0.6 < with_traps[1e5][1] / terrace_pred < 1.5
exp_traps = math.log(sum(with_traps[1e5]) / sum(with_traps[1e7])) / math.log(100)
bare_size = 110
bare = {r: monte_carlo(bare_size, r, theta, [], 8)[1] for r in (1e4, 1e6)}
exp_bare = math.log(bare[1e4] / bare[1e6]) / math.log(100)
print(f"trap-free lattice {bare_size} x {bare_size}")
for r in bare:
    pred = trap_free_density(r, theta) * bare_size**2
    print(f"no traps, D/F {r:.0e}: islands {bare[r]}, mean field {pred:.0f}")
    assert 0.7 < bare[r] / pred < 1.35
print(f"flux exponent: with traps {exp_traps:.3f}, without {exp_bare:.3f}")
assert abs(exp_traps) < 0.07 and 0.24 < exp_bare < 0.42

# ---- example: rough values in the regime of Ni evaporated on defective hBN
kb = constants.k / constants.e
temp, attempt = 300.0, 1e12
e_diff, e_ads, e_trap = 0.20, 1.0, 1.5
cell, trap_nm2, atom_vol = 0.25, 0.03, 0.011
area = math.sqrt(3) / 2 * cell**2
nt = trap_nm2 * area
kt = kb * temp


def diffusion(t):
    return attempt / 4 * math.exp(-e_diff / (kb * t))


D = diffusion(temp)
sigma = capture_number(nt)
big = 300
maps = []
for _ in range(12):
    places = rng.choice(big * big, round(nt * big * big), replace=False)
    field, feeds = diffusion_map(big, places)
    density = len(places) / big**2
    maps.append((sigma * density**2 * np.mean(field**2),
                 filled_fraction(feeds, theta)))
kappa, fill = np.mean(maps, axis=0)
kappa_spread = np.std([m[0] for m in maps])
grid = np.arange(0, big, 25)
ordered = (grid[:, None] * big + grid[None, :]).ravel()
field, _ = diffusion_map(big, ordered)
dens = len(ordered) / big**2
kappa_ordered = capture_number(dens) * dens**2 * np.mean(field**2)
assert kappa > kappa_ordered

print("EXAMPLE: Ni on defective hBN, rough values for point-sink islands")
print(f"temperature {temp:.0f} K, attempt rate {attempt:.0e} 1/s")
print(f"diffusion barrier {e_diff:.2f} eV, adsorption {e_ads:.2f} eV")
print(f"trap binding {e_trap:.2f} eV, trap density {trap_nm2} 1/nm^2")
print(f"hBN cell {cell} nm, site area {area:.4f} nm^2, traps/site {nt:.3e}")
print(f"Ni atomic volume {atom_vol} nm^3, coverage {theta} atoms/site")
print(f"D {D:.3e} site areas/s, sigma {sigma:.3f}")
print(f"kappa random {kappa:.3f} (std between maps {kappa_spread:.3f}), "
      f"ordered {kappa_ordered:.3f}")
print("flux 1/(site s) | film nm/s | N 1/nm^2 | no traps 1/nm^2 | exponent")
for F in (0.001, 0.01, 0.1, 1.0):
    x = 3 * kappa * theta * F / (D * nt**3)
    N = nt * (1 + x)**(1 / 3)
    N0 = trap_free_density(D / F, theta)
    print(f"{F:6.3f} | {F*atom_vol/area:.5f} | {N/area:.5f} | "
          f"{N0/area:.5f} | {x/(1+x)/3:.4f}")

# ---- cubic law and its exponent against integrated rate equations
for F in (0.01, 0.1, 1.0):
    y = rate_equations(D / F, theta, nt, sigma)
    law = (nt**3 + 3 * theta * F / (sigma * D))**(1 / 3)
    assert abs((y[2] + y[3]) / law - 1) < 0.01
up = rate_equations(D / 1.1, theta, nt, sigma)
down = rate_equations(D * 1.1, theta, nt, sigma)
slope = math.log((up[2] + up[3]) / (down[2] + down[3])) / math.log(1.21)
x = 3 * theta / (sigma * D * nt**3)
assert abs(slope - x / (1 + x) / 3) < 0.005
print(f"mean-field exponent at flux 1: integrated {slope:.4f}, "
      f"law {x/(1+x)/3:.4f}")

# ---- order of events, and the same traps made inert after one atom
F = 0.01
early = rate_equations(D / F, 5 * nt, nt, sigma)
assert abs(early[2] / nt - (1 - 6 * math.exp(-5))) < 0.005
assert early[3] < 0.01 * nt
print(f"flux {F}, coverage 5 nt: filled {early[2]/nt:.4f}, "
      f"terrace/nt {early[3]/nt:.2e}")
inert_early = rate_equations(D / F, nt, nt, sigma, inert=True)
assert inert_early[1] > 0.9 * nt and inert_early[3] < 0.05 * nt
inert = [rate_equations(D / f, theta, nt, sigma, inert=True)[3]
         for f in (0.01, 0.1)]
exp_inert = math.log10(inert[1] / inert[0])
assert 0.29 < exp_inert < 0.37
print(f"inert traps, coverage nt: used {inert_early[1]/nt:.4f}, "
      f"terrace/nt {inert_early[3]/nt:.2e}")
print(f"inert traps: terrace-island flux exponent {exp_inert:.3f} (flux 0.01 to 0.1)")

# ---- weak traps: integrated equations against the implicit law
K_weak = 300 / nt
weak = []
for f in (1e-4, 2e-4):
    y = rate_equations(D / f, theta, nt, sigma, inverse_k=1 / K_weak)
    C = K_weak * theta * f / (sigma * D * nt**2)
    frac = brentq(lambda v: -math.log1p(-v) - v - v * v / 2 - C, 1e-6, 1 - 1e-12)
    assert abs(y[2] / nt / frac - 1) < 0.05
    weak.append((y[2] / nt, frac))
exp_weak = math.log2(weak[1][0] / weak[0][0])
assert exp_weak > 0.2
print(f"weak trap {kt*math.log(K_weak):.3f} eV, flux 1e-4: N/nt "
      f"{weak[0][0]:.4f}, law {weak[0][1]:.4f}")
print(f"weak trap flux exponent (flux 1e-4 to 2e-4): {exp_weak:.3f}")
e_crit = kt * math.log(sigma * D * nt**2 / (theta * F))
print(f"threshold trap binding at flux {F}: {e_crit:.3f} eV")

# ---- plateau limits and neglected effects, at flux F
x_limit = 0.15 / 0.85
flux_limit = x_limit * nt**3 * D / (3 * kappa * theta)
print(f"flux where exponent is 0.05: {flux_limit:.3f} 1/(site s)")
N = (nt**3 + 3 * kappa * theta * F / D)**(1 / 3)
spacing = math.sqrt(area / N)
print(f"square root of area per island at flux {F}: {spacing:.2f} nm = {10*spacing:.1f} angstrom")


def evaporation(t):
    return attempt * math.exp(-e_ads / (kb * t)) / (sigma * diffusion(t) * nt)


t_low = brentq(lambda t: 3 * kappa * theta * F / (diffusion(t) * nt**3)
               - x_limit, 80, 600)
t_high = brentq(lambda t: evaporation(t) - 0.01, 300, 2000)
atoms = theta / nt
radius = (3 * atoms * atom_vol / (2 * math.pi))**(1 / 3)
X = radius / math.sqrt(area) * math.sqrt(sigma * nt)
sigma_big = 2 * math.pi * X * k1(X) / k0(X)
print(f"evaporation / capture at {temp:.0f} K: {evaporation(temp):.1e}")
print(f"temperature where exponent is 0.05: {t_low:.0f} K")
print(f"temperature where evaporation is 1% of capture: {t_high:.0f} K")
print(f"filled trap fraction, random traps: {fill:.4f}")
print(f"atoms per island {atoms:.1f}, hemisphere radius {radius:.3f} nm")
print(f"touching pairs per trap: {trap_nm2*math.pi*(2*radius)**2/2:.3f}")
print(f"area share under islands: {trap_nm2*math.pi*radius**2:.3f}")
print(f"capture number of one finite island among point sinks: {sigma_big:.2f}")
print("done: every assertion held")
```

Output:

```
MONTE CARLO TEST (densities per site)
lattice 200 x 200, traps 800, coverage 0.1
capture number sigma: 1.868
mean adatom density, map / effective medium: 1.032
kappa from trap map: 0.688; uniform 1/sigma: 0.535
filled trap fraction predicted from map: 0.9235
D/F 1e+05, mean of 3 run(s): trap islands 734.7, terrace islands 56.0
D/F 1e+06, mean of 1 run(s): trap islands 739.0, terrace islands 6.0
D/F 1e+07, mean of 1 run(s): trap islands 737.0, terrace islands 1.0
terrace islands predicted at D/F 1e+05: 63.6
trap-free lattice 110 x 110
no traps, D/F 1e+04: islands 224, mean field 301
no traps, D/F 1e+06: islands 65, mean field 70
flux exponent: with traps 0.015, without 0.269
EXAMPLE: Ni on defective hBN, rough values for point-sink islands
temperature 300 K, attempt rate 1e+12 1/s
diffusion barrier 0.20 eV, adsorption 1.00 eV
trap binding 1.50 eV, trap density 0.03 1/nm^2
hBN cell 0.25 nm, site area 0.0541 nm^2, traps/site 1.624e-03
Ni atomic volume 0.011 nm^3, coverage 0.1 atoms/site
D 1.092e+08 site areas/s, sigma 1.306
kappa random 0.937 (std between maps 0.077), ordered 0.416
flux 1/(site s) | film nm/s | N 1/nm^2 | no traps 1/nm^2 | exponent
 0.001 | 0.00020 | 0.03001 | 0.00257 | 0.0002
 0.010 | 0.00203 | 0.03006 | 0.00541 | 0.0020
 0.100 | 0.02032 | 0.03059 | 0.01138 | 0.0189
 1.000 | 0.20323 | 0.03510 | 0.02388 | 0.1252
mean-field exponent at flux 1: integrated 0.1083, law 0.1098
flux 0.01, coverage 5 nt: filled 0.9596, terrace/nt 1.33e-04
inert traps, coverage nt: used 0.9910, terrace/nt 2.35e-03
inert traps: terrace-island flux exponent 0.332 (flux 0.01 to 0.1)
weak trap 0.314 eV, flux 1e-4: N/nt 0.2284, law 0.2300
weak trap flux exponent (flux 1e-4 to 2e-4): 0.306
threshold trap binding at flux 0.01: 0.332 eV
flux where exponent is 0.05: 0.293 1/(site s)
square root of area per island at flux 0.01: 5.77 nm = 57.7 angstrom
evaporation / capture at 300 K: 6.9e-11
temperature where exponent is 0.05: 209 K
temperature where evaporation is 1% of capture: 764 K
filled trap fraction, random traps: 1.0000
atoms per island 61.6, hemisphere radius 0.686 nm
touching pairs per trap: 0.089
area share under islands: 0.044
capture number of one finite island among point sinks: 2.88
done: every assertion held
```
